# Path length of an ion under nuclear and electronic stopping: test program

```python
# Result under test: an ion slowing as -dE/ds = S + k*sqrt(E) has total path
#   R = (2/k) * [sqrt(E0) - (S/k)*ln(1 + k*sqrt(E0)/S)].
# E0: entry energy (eV); S: constant nuclear stopping (eV/nm);
# k: electronic coefficient (eV^0.5/nm); x = k*sqrt(E0)/S;
# mu = target mass / ion mass; T = energy transferred in one collision.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad


def path_formula(E0, S, k):
    u0 = np.sqrt(E0)
    return 2 / k * (u0 - S / k * np.log1p(k * u0 / S))


def path_integral(E0, S, k):
    return quad(lambda E: 1 / (S + k * np.sqrt(E)), 0, E0,
                epsabs=0, epsrel=1e-10, limit=400)[0]


# Closed form against direct quadrature over the energy
worst = 0.0
for E0t, St, kt in [(20000, 150, 1.5), (500, 80, 0.3),
                    (1e5, 20, 4.0), (3000, 300, 2.0)]:
    worst = max(worst, abs(path_formula(E0t, St, kt)
                           / path_integral(E0t, St, kt) - 1))
assert worst < 1e-7

# Symbolic derivative and both limits
Es, Ss, ks = sp.symbols("E S k", positive=True)
Rs = 2 / ks * (sp.sqrt(Es) - Ss / ks * sp.log(1 + ks * sp.sqrt(Es) / Ss))
assert sp.simplify(sp.diff(Rs, Es) - 1 / (Ss + ks * sp.sqrt(Es))) == 0
assert sp.simplify(Rs.subs(Es, 0)) == 0
assert sp.simplify(sp.limit(Rs, ks, 0, "+") - Es / Ss) == 0
assert sp.simplify(sp.limit(Rs, Ss, 0, "+") - 2 * sp.sqrt(Es) / ks) == 0

# Leading corrections to the limits, and the ordering of the estimates
x_small = 0.01
slope = (1 - path_integral(1.0, 1.0, x_small)) / x_small
assert abs(slope - 2 / 3) < x_small
x_large = 1000.0
deficit = 1 - path_integral(1.0, 1.0, x_large) * x_large / 2
assert abs(deficit / (np.log1p(x_large) / x_large) - 1) < 1e-4
for xt in np.logspace(-2, 3, 16):
    Rt, Rn, Re = path_integral(1.0, 1.0, xt), 1.0, 2 / xt
    assert Rt < 1 / (1 / Rn + 1 / Re) < min(Rn, Re)

# Worked example: nitrogen into tungsten, rough round parameters
E0, S, k = 20000.0, 150.0, 1.5
Z1, M1, Z2, M2, density = 7, 14.0, 74, 184.0, 63.0   # density: atoms/nm^3
u0, mu = np.sqrt(E0), M2 / M1
gamma = 4 * M1 * M2 / (M1 + M2)**2
x = k * u0 / S
R = path_formula(E0, S, k)
R_nuc, R_el = E0 / S, 2 * u0 / k
R_recip = 1 / (1 / R_nuc + 1 / R_el)
loss_el = quad(lambda E: k * np.sqrt(E) / (S + k * np.sqrt(E)), 0, E0)[0]
assert abs(S * R + loss_el - E0) < 1e-4 * E0

# ZBL universal nuclear and Lindhard-Scharff electronic stopping
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9      # eV nm
bohr = const.physical_constants["Bohr radius"][0] * 1e9      # nm
screen = 0.8854 * bohr / (Z1**0.23 + Z2**0.23)


def zbl_stopping(E):
    eps = screen * M2 * E / ((M1 + M2) * Z1 * Z2 * coulomb)
    reduced = np.log1p(1.1383 * eps) / (
        2 * (eps + 0.01321 * eps**0.21226 + 0.19593 * np.sqrt(eps)))
    return (density * 4 * np.pi * screen * Z1 * Z2 * coulomb
            * M1 / (M1 + M2) * reduced)


speed_per_root = np.sqrt(2 * const.e / (M1 * const.atomic_mass)) / (
    const.alpha * const.c)
k_ls = (8 * np.pi * coulomb * bohr * density * Z1**(7 / 6) * Z2
        / (Z1**(2 / 3) + Z2**(2 / 3))**1.5 * speed_per_root)
assert abs(zbl_stopping(E0) / S - 1) < 0.15 and abs(k_ls / k - 1) < 0.15


def path_zbl(order):
    nodes, weights = np.polynomial.legendre.leggauss(order)
    u = u0 * (nodes + 1) / 2
    return np.sum(weights * u0 / 2 * 2 * u / (zbl_stopping(u * u) + k * u))


R_zbl, zbl_shift = path_zbl(160), path_zbl(160) - path_zbl(80)
assert abs(zbl_shift) < 0.01 * R_zbl


# Deflection in one elastic collision as a function of t = T/E
def cos_deflection(t):
    return np.clip((1 - (1 + mu) * t / 2) / np.sqrt(1 - t), -1, 1)


for chi in np.linspace(0.1, 3.0, 12):    # centre-of-mass angle
    v_par = (M1 + M2 * np.cos(chi)) / (M1 + M2)
    v_perp = M2 * np.sin(chi) / (M1 + M2)
    speed = np.hypot(v_par, v_perp)
    assert abs(cos_deflection(1 - speed**2) - v_par / speed) < 1e-9
t_small = 1e-4
assert abs((1 - cos_deflection(t_small)) / (mu * t_small / 2) - 1) < 1e-3


def mean_cosine(u):
    return (u * (S + k * u0) / (u0 * (S + k * u)))**mu


E_test = 0.6 * E0
exponent = quad(lambda E: mu * S / (2 * E * (S + k * np.sqrt(E))),
                E_test, E0)[0]
assert abs(mean_cosine(np.sqrt(E_test)) / np.exp(-exponent) - 1) < 1e-8
depth = quad(lambda u: 2 * u / (S + k * u) * mean_cosine(u), 0, u0)[0]


# Monte Carlo with a collision law that has constant nuclear stopping.
# Collisions with T/E below cut*gamma are treated as a smooth loss
# together with one small deflection per flight.
def monte_carlo(cut, ions=12000, E_stop=30.0, seed=5):
    rng = np.random.default_rng(seed)
    a, b = (cut * gamma)**-0.5, gamma**-0.5
    E, c = np.full(ions, E0), np.ones(ions)
    z, length = np.zeros(ions), np.zeros(ions)
    left = np.zeros(ions, dtype=bool)
    done_z, done_len, done_left = [], [], []

    def turn(c, cos_psi):
        side = np.sqrt(np.maximum(0, (1 - c * c) * (1 - cos_psi**2)))
        azimuth = np.cos(2 * np.pi * rng.random(c.size))
        return np.clip(c * cos_psi + side * azimuth, -1, 1)

    while E.size:
        flight = rng.exponential(size=E.size) * E * gamma**0.5 / (S * (a - b))
        z = z + c * flight
        length = length + flight
        left = left | (z < 0)
        soft = S * np.sqrt(cut) * flight
        c = turn(c, np.maximum(-1, 1 - mu * soft / (2 * E)))
        E = np.maximum(E - soft - k * np.sqrt(E) * flight, 1e-6)
        t = (a - rng.random(E.size) * (a - b))**-2
        c = turn(c, cos_deflection(t))
        E = E * (1 - t)
        stop = E < E_stop
        if stop.any():
            done_z.append(z[stop])
            done_len.append(length[stop])
            done_left.append(left[stop])
            go = ~stop
            E, c, z, length, left = E[go], c[go], z[go], length[go], left[go]
    return (np.concatenate(done_z), np.concatenate(done_len),
            np.concatenate(done_left))


z_mc, len_mc, left_mc = monte_carlo(1e-3)
z_co, len_co, left_co = monte_carlo(4e-3, seed=6)
z_err = z_mc.std() / np.sqrt(z_mc.size)
# 2 %: mainly fluctuating energy loss, which lowers the mean path because
# R is concave in E0; also finite flight steps, the 30 eV stop and sampling
assert abs(len_mc.mean() / R - 1) < 0.02
# 12 %: the depth formula is first order in T/E, which reaches gamma
assert abs(z_mc.mean() / depth - 1) < 0.12
assert abs(z_co.mean() / z_mc.mean() - 1) < 0.05
assert abs(len_co.mean() / len_mc.mean() - 1) < 0.02


def show(label, value, unit="", digits=2):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


print(f"largest relative error, formula vs quadrature: {worst:.1e}")
show("small-x slope of 1 - R*S/E0 (at x = 0.01)", slope, "", 4)
show("electronic-limit deficit at x = 1000", 100 * deficit, "%", 3)
show("entry energy E0", E0, "eV", 0)
show("nuclear stopping S", S, "eV/nm", 0)
show("electronic coefficient k", k, "eV^0.5/nm", 1)
show("sqrt(E0)", u0, "eV^0.5")
show("S/k", S / k, "eV^0.5", 1)
show("crossover energy (S/k)^2", (S / k)**2, "eV", 0)
show("electronic stopping at entry", k * u0, "eV/nm", 1)
show("ratio x", x, "", 4)
show("ln(1+x)", np.log1p(x), "", 4)
show("total path R", R, "nm")
show("total path R, converted", R / 1000, "um", 4)
show("nuclear-only path", R_nuc, "nm")
show("electronic-only path", R_el, "nm")
show("reciprocal-sum estimate", R_recip, "nm")
show("energy to recoils S*R", S * R, "eV", 0)
show("energy to electrons", loss_el, "eV", 0)
show("path at half the entry energy", path_formula(E0 / 2, S, k), "nm")
show("ZBL nuclear stopping at 1 keV", zbl_stopping(1000.0), "eV/nm", 1)
show("ZBL nuclear stopping at 5 keV", zbl_stopping(5000.0), "eV/nm", 1)
show("ZBL nuclear stopping at 20 keV", zbl_stopping(E0), "eV/nm", 1)
show("Lindhard-Scharff k", k_ls, "eV^0.5/nm", 3)
show("path with ZBL nuclear stopping, same k", R_zbl, "nm")
print(f"its shift, 80 to 160 quadrature points: {zbl_shift:.1e} nm")
show("path with k raised 20 %", path_formula(E0, S, 1.2 * k), "nm")
show("path with k lowered 20 %", path_formula(E0, S, 0.8 * k), "nm")
show("path left at 10 eV", path_formula(10.0, S, k), "nm", 3)
show("mass ratio mu", mu, "", 2)
show("largest T/E in one collision", gamma, "", 3)
show("mean depth, first-order formula", depth, "nm")
show("Monte Carlo mean path", len_mc.mean(), "nm")
show("Monte Carlo path spread (std)", len_mc.std(), "nm")
show("Monte Carlo mean depth, no surface", z_mc.mean(), "nm")
show("standard error of that depth", z_err, "nm")
show("Monte Carlo reflected fraction", 100 * left_mc.mean(), "%", 1)
show("mean depth of ions that stay", z_mc[~left_mc].mean(), "nm")
show("depth spread of ions that stay (std)", z_mc[~left_mc].std(), "nm")
show("mean-path shift, soft cut 0.004 to 0.001 and new seed",
     len_mc.mean() - len_co.mean(), "nm", 3)
show("mean-depth shift, same change", z_mc.mean() - z_co.mean(), "nm", 3)
show("reflected-fraction shift, same change",
     100 * (left_mc.mean() - left_co.mean()), "percentage points")
show("stayed-depth shift, same change",
     z_mc[~left_mc].mean() - z_co[~left_co].mean(), "nm", 3)
print("every check passed")
```

Printed output:

```
largest relative error, formula vs quadrature: 3.4e-15
small-x slope of 1 - R*S/E0 (at x = 0.01): 0.6617
electronic-limit deficit at x = 1000: 0.691 %
entry energy E0: 20000 eV
nuclear stopping S: 150 eV/nm
electronic coefficient k: 1.5 eV^0.5/nm
sqrt(E0): 141.42 eV^0.5
S/k: 100.0 eV^0.5
crossover energy (S/k)^2: 10000 eV
electronic stopping at entry: 212.1 eV/nm
ratio x: 1.4142
ln(1+x): 0.8814
total path R: 71.05 nm
total path R, converted: 0.0710 um
nuclear-only path: 133.33 nm
electronic-only path: 188.56 nm
reciprocal-sum estimate: 78.10 nm
energy to recoils S*R: 10657 eV
energy to electrons: 9343 eV
path at half the entry energy: 40.91 nm
ZBL nuclear stopping at 1 keV: 84.8 eV/nm
ZBL nuclear stopping at 5 keV: 135.7 eV/nm
ZBL nuclear stopping at 20 keV: 161.4 eV/nm
Lindhard-Scharff k: 1.494 eV^0.5/nm
path with ZBL nuclear stopping, same k: 83.29 nm
its shift, 80 to 160 quadrature points: 5.4e-04 nm
path with k raised 20 %: 65.27 nm
path with k lowered 20 %: 78.04 nm
path left at 10 eV: 0.065 nm
mass ratio mu: 13.14
largest T/E in one collision: 0.263
mean depth, first-order formula: 15.11 nm
Monte Carlo mean path: 70.64 nm
Monte Carlo path spread (std): 9.51 nm
Monte Carlo mean depth, no surface: 15.79 nm
standard error of that depth: 0.15 nm
Monte Carlo reflected fraction: 23.8 %
mean depth of ions that stay: 22.19 nm
depth spread of ions that stay (std): 12.17 nm
mean-path shift, soft cut 0.004 to 0.001 and new seed: -0.149 nm
mean-depth shift, same change: -0.366 nm
reflected-fraction shift, same change: 0.53 percentage points
stayed-depth shift, same change: -0.298 nm
every check passed
```
